**Periodic lunar surface temperatures and energy closure**

The program solves implicit one-dimensional regolith conduction, reducing each step to $x+g\varepsilon\sigma x^4=q_0$. Here $x$ is the new surface temperature, $q_0$ its value without emission, $g$ the surface response to flux, $\varepsilon$ the emissivity and $\sigma$ the Stefan–Boltzmann constant. A second Newton iteration finds the profile that repeats after one lunar day.

The program asserts energy conservation in periodic and non-periodic days, agreement of the scalar solve with a bracketing root finder, and the same periodic profile from different starts. It also asserts agreement within 0.3 K at noon, midnight and sunrise with a heat-memory integral that uses no depth grid. The output gives 387.63 K at noon, 98.89 K at midnight and 90.23 K at sunrise, with an energy imbalance of order $10^{-12}$ W/m². A 24-step day closes its budget equally well but has a root-mean-square temperature error of 2.5 K, nearly all of it from sunset, where the surface is about 12 K too cold. Closure alone therefore does not establish accuracy. Rough property variations, with the radiative conductivity factor normalized to one at 250 K, lower midnight by about 7 K when combined, far more than the fine-step error. Both the size and the sign of this shift depend on that normalization: without it, the same laws raise midnight by about 3 K.

## Verification by program

```python
# Result under test: day-night temperatures of a lunar surface follow from
# implicit heat conduction plus one scalar Newton solve per time step,
#     x + g*emissivity*sigma*x**4 = q0,
# and the periodic state satisfies
#     mean(emitted) = mean(absorbed) + internal heat flow.
# x: new surface temperature (K); q0: surface temperature without emission (K);
# g: surface temperature response to flux in one step (K m2/W).
# Depth is positive downward; time zero is local noon; the site is equatorial.
# Independent reference: heat-memory integral of a half-space, no depth grid.
from types import SimpleNamespace
import mpmath
import numpy as np
from numpy.polynomial import Chebyshev
from scipy.constants import sigma, day
from scipy.linalg import circulant
from scipy.linalg.lapack import dptsv
from scipy.optimize import brentq

period = 29.5 * day          # s, rough length of a lunar day
solar_flux = 1360.0          # W/m2, rough
albedo = 0.10
emissivity = 0.95
conductivity = 2.0e-3        # W/m/K, rough regolith value
density = 1500.0             # kg/m3, rough
specific_heat = 600.0        # J/kg/K, rough
heat_flow = 0.02             # W/m2, rough upward internal flow
volume_heat = density * specific_heat
emission_factor = emissivity * sigma
skin = np.sqrt(conductivity * period / (np.pi * volume_heat))
inertia = np.sqrt(conductivity * volume_heat)
fine_steps, quick_steps = 1440, 240


def make_model(steps, k=conductivity, refine=1, inner_flow=heat_flow):
    """Finite-volume model with half cells at both ends, eight skins deep."""
    local_skin = np.sqrt(k * period / (np.pi * volume_heat))
    spacing = 1.05 ** (np.arange(62 * refine) / refine)
    spacing *= 8 * local_skin / spacing.sum()
    depth = np.concatenate(([0.0], np.cumsum(spacing)))
    width = np.zeros(depth.size)
    width[:-1] += spacing / 2
    width[1:] += spacing / 2
    dt = period / steps
    capacity = volume_heat * width
    link = k / spacing
    diagonal = capacity / dt
    diagonal[:-1] += link
    diagonal[1:] += link
    matrix = np.diag(diagonal) - np.diag(link, 1) - np.diag(link, -1)
    inverse = np.linalg.inv(matrix)
    return SimpleNamespace(
        steps=steps, dt=dt, depth=depth, spacing=spacing, width=width,
        capacity=capacity, memory=inverse * (capacity / dt)[None, :],
        surface_response=inverse[:, 0].copy(),
        bottom_part=inverse[:, -1] * inner_flow, inner_flow=inner_flow)


def sunlight(steps, scale=1.0, extra=0.0, grazing=0.0):
    """Absorbed flux at the end of each time step, W/m2."""
    mu = np.maximum(0.0, np.cos(2 * np.pi * np.arange(1, steps + 1) / steps))
    reflect = albedo + grazing * (1 - mu) ** 2
    return (1 - reflect) * solar_flux * scale * mu + extra


def surface_newton(q0, b):
    """Newton iterates for x + b*x**4 = q0, starting above the root."""
    x = min(q0, (q0 / b) ** 0.25)
    iterates = [x]
    for _ in range(50):
        change = (x + b * x**4 - q0) / (1 + 4 * b * x**3)
        x -= change
        iterates.append(x)
        if abs(change) < 1e-9 * x:
            return iterates
    raise RuntimeError("surface Newton iteration did not converge")


def run_cycle(model, absorbed, start, tangent=False):
    """March one lunar day; optionally propagate the cycle Jacobian."""
    temperature = start.copy()
    history = np.empty((model.steps, start.size))
    jacobian = np.eye(start.size) if tangent else None
    u = model.surface_response
    b = u[0] * emission_factor
    most_iterations = 0
    for n, flux in enumerate(absorbed):
        q = model.memory @ temperature + model.bottom_part + u * flux
        iterates = surface_newton(q[0], b)
        x = iterates[-1]
        most_iterations = max(most_iterations, len(iterates) - 1)
        temperature = q - u * (emission_factor * x**4)
        history[n] = temperature
        if tangent:
            slope = 4 * emission_factor * x**3
            jacobian = model.memory @ jacobian
            row = jacobian[0] * (slope / (1 + u[0] * slope))
            jacobian -= np.outer(u, row)
    return history, jacobian, most_iterations


def imbalance(model, absorbed, history):
    emitted = emission_factor * history[:, 0] ** 4
    return absorbed.mean() + model.inner_flow - emitted.mean()


def periodic_state(model, absorbed, start=250.0):
    """Newton iteration for the profile that repeats after one cycle."""
    profile = np.full(model.depth.size, start)
    iterates = [profile]
    for _ in range(30):
        history, jacobian, _ = run_cycle(model, absorbed, profile, True)
        update = np.linalg.solve(np.eye(profile.size) - jacobian,
                                 history[-1] - profile)
        profile = profile + update
        iterates.append(profile)
        if np.max(np.abs(update)) < 1e-7:
            break
    else:
        raise RuntimeError("cycle Newton iteration did not converge")
    history, jacobian, count = run_cycle(model, absorbed, profile, True)
    return SimpleNamespace(
        profile=profile, history=np.roll(history, 1, axis=0),
        jacobian=jacobian, iterates=iterates, surface_iterations=count,
        closure=imbalance(model, absorbed, history))


def marks(surface):
    n = len(surface)
    return np.array([surface[0], surface[n // 2], surface[3 * n // 4]])


# Scalar Newton solve against a bracketing root finder.
for q0 in (5.0, 90.0, 400.0, 3000.0):
    for b in (1e-10, 5e-8, 1e-6):
        trial = surface_newton(q0, b)
        root = brentq(lambda x: x + b * x**4 - q0, 0, q0, xtol=1e-11)
        assert abs(trial[-1] - root) < 1e-8 * q0
        assert np.all(np.diff(trial) < 1e-10 * q0)

# Main periodic solution.
main = make_model(fine_steps)
main_sun = sunlight(fine_steps)
result = periodic_state(main, main_sun)
surface = result.history[:, 0]
main_marks = marks(surface)
assert abs(result.closure) < 1e-8
mean_profile = result.history.mean(axis=0)
expected_profile = surface.mean() + heat_flow * main.depth / conductivity
assert np.max(np.abs(mean_profile - expected_profile)) < 1e-5

# Energy identity in a cycle that is not periodic.
uniform = np.full(main.depth.size, 250.0)
first_history, _, _ = run_cycle(main, main_sun, uniform)
flux_energy = period * imbalance(main, main_sun, first_history)
stored_energy = main.capacity @ (first_history[-1] - uniform)
assert abs(stored_energy) > 1e4
assert abs(flux_energy - stored_energy) < 1.0

# Decay of the fundamental temperature wave.
i1 = np.argmin(np.abs(main.depth - skin))
i2 = np.argmin(np.abs(main.depth - 3 * skin))
wave = np.abs(np.fft.fft(result.history, axis=0)[1])
wave_ratio = wave[i2] / wave[i1]
wave_theory = np.exp(-(main.depth[i2] - main.depth[i1]) / skin)
assert abs(wave_ratio / wave_theory - 1) < 0.03


def solve_surface(ground):
    """Periodic surface temperatures for a given ground-flux matrix."""
    count = len(ground)
    angle = 2 * np.pi * np.arange(count) / count
    source = (1 - albedo) * solar_flux * np.maximum(0, np.cos(angle))
    values = np.full(count, 400.0)
    for _ in range(40):
        residual = (emission_factor * values**4 + ground @ values
                    - source - heat_flow)
        slopes = ground + np.diag(4 * emission_factor * values**3)
        update = np.linalg.solve(slopes, -residual)
        values += update
        if np.max(np.abs(update)) < 1e-8:
            assert values.min() > 0
            return values
    raise RuntimeError("reference Newton iteration did not converge")


# Heat-memory integral for piecewise-linear surface temperature.
# All earlier lunar days are summed by the Hurwitz zeta function.
fractions = np.arange(fine_steps + 1) / fine_steps
older_days = Chebyshev.interpolate(
    lambda a: np.array([float(mpmath.zeta(-0.5, 1 + float(v))) for v in a]),
    24, domain=[0, 1])
root_sum = np.sqrt(fractions) + older_days(fractions)
weights = (2 * inertia * np.sqrt(period / np.pi) / main.dt) * np.diff(root_sum)
memory_matrix = circulant(weights - np.roll(weights, 1))
phase = 2 * np.pi * np.arange(fine_steps) / fine_steps
wave_admittance = inertia * np.sqrt(2 * np.pi / period)
harmonic_error = np.max(np.abs(memory_matrix @ np.cos(phase) / wave_admittance
                               - np.cos(phase + np.pi / 4)))
assert harmonic_error < 1e-3
reference = solve_surface(memory_matrix)
reference_marks = marks(reference)

# Fourier collocation: a second check away from the kink at sunrise.
points = 1001
omega = 2 * np.pi * np.fft.fftfreq(points, period / points)
multiplier = inertia * np.sqrt(1j * omega)
fourier_matrix = np.fft.ifft(
    multiplier[:, None] * np.fft.fft(np.eye(points), axis=0), axis=0).real
fourier = solve_surface(fourier_matrix)
fourier = np.fft.irfft(np.fft.rfft(fourier), fine_steps) * fine_steps / points
fourier_shift = marks(fourier) - reference_marks


def rms_error(values):
    sampled = reference[::fine_steps // len(values)]
    return np.sqrt(np.mean((values - sampled) ** 2))


half = periodic_state(make_model(720), sunlight(720))
coarse = periodic_state(make_model(24), sunlight(24))
error_fine = rms_error(surface)
error_half = rms_error(half.history[:, 0])
error_coarse = rms_error(coarse.history[:, 0])
error_fine_24 = rms_error(surface[::fine_steps // 24])
assert np.max(np.abs(main_marks - reference_marks)) < 0.3, (
    main_marks, reference_marks, marks(fourier))
assert np.max(np.abs(fourier_shift[:2])) < 0.3, fourier_shift
assert error_fine < 0.6, error_fine
assert error_fine < 0.65 * error_half, (error_fine, error_half)
assert abs(coarse.closure) < 1e-8
assert error_coarse > 5 * error_fine_24, (error_coarse, error_fine_24)

# Cycle Newton: uniqueness, monotone descent, Jacobian, plain marching.
quick = make_model(quick_steps)
quick_sun = sunlight(quick_steps)
base = periodic_state(quick, quick_sun)
base_marks = marks(base.history[:, 0])
for initial in (150.0, 400.0):
    other = periodic_state(quick, quick_sun, initial)
    assert np.max(np.abs(other.profile - base.profile)) < 1e-6
    for before, after in zip(other.iterates[1:-1], other.iterates[2:]):
        assert np.max(after - before) < 1e-6
shift = 1e-3
upper = run_cycle(quick, quick_sun, base.profile + shift)[0][-1]
lower = run_cycle(quick, quick_sun, base.profile - shift)[0][-1]
assert np.max(np.abs((upper - lower) / (2 * shift)
                     - base.jacobian.sum(axis=1))) < 1e-5
assert base.jacobian.min() > -1e-12
largest_row_sum = base.jacobian.sum(axis=1).max()
assert largest_row_sum < 1
cycle_factor = np.max(np.abs(np.linalg.eigvals(base.jacobian)))
cycle_estimate = np.exp(-np.pi**3 / (4 * 8**2))
assert abs(cycle_factor - cycle_estimate) < 0.03
marched = np.full(quick.depth.size, 250.0)
march_imbalance = []
for _ in range(150):
    history, _, _ = run_cycle(quick, quick_sun, marched)
    marched = history[-1]
    march_imbalance.append(imbalance(quick, quick_sun, history))
assert np.max(np.abs(marched - base.profile)) < 1e-3
refined = periodic_state(make_model(quick_steps, refine=2), quick_sun)
grid_change = marks(refined.history[:, 0]) - base_marks
assert np.max(np.abs(grid_change)) < 0.2, grid_change


def variable_march(k_law, heat_law, cycles):
    """Periodic marching with properties evaluated at midstep."""
    temperature = base.profile.copy()
    face_depth = (quick.depth[1:] + quick.depth[:-1]) / 2
    previous = None
    for _ in range(cycles):
        values = np.empty(quick_steps)
        for n, flux in enumerate(quick_sun):
            middle = temperature
            for _ in range(2):
                face_temperature = (middle[1:] + middle[:-1]) / 2
                link = k_law(face_temperature, face_depth) / quick.spacing
                capacity = heat_law(middle, quick.depth) * quick.width
                capacity = capacity / quick.dt
                diagonal = capacity.copy()
                diagonal[:-1] += link
                diagonal[1:] += link
                rhs = np.zeros((temperature.size, 2), order="F")
                rhs[:, 0] = capacity * temperature
                rhs[0, 0] += flux
                rhs[-1, 0] += heat_flow
                rhs[0, 1] = 1.0
                answer = dptsv(diagonal, -link, rhs)
                assert answer[-1] == 0
                q, u = answer[-2][:, 0], answer[-2][:, 1]
                x = surface_newton(q[0], u[0] * emission_factor)[-1]
                new = q - u * emission_factor * x**4
                middle = (temperature + new) / 2
            temperature = new
            values[n] = x
        current = marks(np.roll(values, 1))
        drift = 0.0 if previous is None else np.max(np.abs(current - previous))
        previous = current
    return current, drift


# Rough illustrative laws; the two temperature factors are one at 250 K.
def radiative(T):
    return (1 + 2.7 * (T / 350)**3) / (1 + 2.7 * (250 / 350)**3)


def heat_ratio(T):
    return 0.25 + 0.75 * T / 250


def layer_k(z):
    return 3.5e-3 - 2.7e-3 * np.exp(-z / 0.06)


def layer_density(z):
    return 1800 - 700 * np.exp(-z / 0.06)


def constant_k(T, z):
    return conductivity + 0 * T


def constant_heat(T, z):
    return volume_heat + 0 * T


check, _ = variable_march(constant_k, constant_heat, 1)
assert np.max(np.abs(check - base_marks)) < 1e-5
laws = {
    "radiative conductivity": (
        lambda T, z: conductivity * radiative(T), constant_heat),
    "T-dependent heat capacity": (
        constant_k, lambda T, z: volume_heat * heat_ratio(T)),
    "layering": (
        lambda T, z: layer_k(z), lambda T, z: specific_heat * layer_density(z)),
    "these three together": (
        lambda T, z: layer_k(z) * radiative(T),
        lambda T, z: specific_heat * layer_density(z) * heat_ratio(T)),
}
effects = {}
largest_drift = 0.0
for name, (k_law, heat_law) in laws.items():
    values, drift = variable_march(k_law, heat_law, 40)
    largest_drift = max(largest_drift, drift)
    effects[name] = values - base_marks
assert largest_drift < 0.05, largest_drift
cases = {
    "earthshine, 0.1 W/m2 absorbed": (quick, sunlight(quick_steps, extra=0.1)),
    "sunlight up 3.4 percent": (quick, sunlight(quick_steps, scale=1.034)),
    "grazing albedo up by 0.2": (quick, sunlight(quick_steps, grazing=0.2)),
    "doubled conductivity": (
        make_model(quick_steps, k=2 * conductivity), quick_sun),
    "no internal heat flow": (
        make_model(quick_steps, inner_flow=0.0), quick_sun),
}
for name, (model, light) in cases.items():
    state = periodic_state(model, light)
    effects[name] = marks(state.history[:, 0]) - base_marks

# Worked surface solve: first step after noon from a uniform 250 K profile.
response = main.surface_response[0]
q0 = (main.memory @ uniform + main.bottom_part
      + main.surface_response * main_sun[0])[0]
trace = surface_newton(q0, response * emission_factor)
sun_from_noon = np.roll(main_sun, 1)
emitted = emission_factor * surface**4
ground_flux = sun_from_noon - emitted
day_storage = main.dt * np.maximum(ground_flux, 0).sum()
night = np.arange(fine_steps)
night = (night >= fine_steps // 4) & (night <= 3 * fine_steps // 4)
night_share = emitted[night].sum() / emitted.sum()
effective = (emitted.mean() / emission_factor) ** 0.25
assert surface.mean() < effective
noon_equilibrium = ((1 - albedo) * solar_flux / emission_factor) ** 0.25


def triple(values, sign=""):
    return ", ".join(f"{label} {value:{sign}.2f} K" for label, value in
                     zip(("noon", "midnight", "sunrise"), values))


print(f"Lunar day: {period/day:.1f} d; solar flux: {solar_flux:.0f} W/m2")
print(f"Albedo: {albedo:.2f} (no unit); emissivity: {emissivity:.2f} (no unit)")
print(f"Conductivity: {conductivity:.4f} W/m/K; heat flow: {heat_flow:.3f} W/m2")
print(f"Density: {density:.0f} kg/m3; specific heat: {specific_heat:.0f} J/kg/K")
print(f"Skin depth: {skin:.5f} m; model depth: {main.depth[-1]:.4f} m")
print(f"Thermal inertia: {inertia:.2f} J/m2/K/s^0.5")
print(f"Nodes: {main.depth.size}; steps: {fine_steps}; step: {main.dt:.1f} s")
print(f"First spacing: {main.spacing[0]*1000:.3f} mm")
print(f"Trace q0: {q0:.4f} K; response g: {response:.6f} K m2/W")
print(f"Trace absorbed flux: {main_sun[0]:.4f} W/m2")
print("Trace iterates: " + ", ".join(f"{x:.5f}" for x in trace) + " K")
print("Surface temperatures: " + triple(main_marks))
print("Heat-memory reference: " + triple(reference_marks))
print("Fourier minus heat-memory: " + triple(fourier_shift, "+"))
print(f"Heat-memory harmonic error: {harmonic_error:.1e} (no unit)")
print(f"Maximum: {surface.max():.2f} K, "
      f"{np.argmax(surface)*main.dt/3600:.2f} h after noon")
print(f"Minimum: {surface.min():.2f} K, "
      f"{np.argmin(surface)*main.dt/day:.3f} d after noon")
print(f"Noon equilibrium without conduction: {noon_equilibrium:.2f} K")
print(f"Mean surface: {surface.mean():.2f} K; effective: {effective:.2f} K")
print(f"Mean at model bottom: {mean_profile[-1]:.2f} K")
for label, index in (("Noon", 0), ("Midnight", 720), ("Sunrise", 1080)):
    print(f"{label} emitted: {emitted[index]:.3f} W/m2; "
          f"into ground: {ground_flux[index]:.3f} W/m2")
print(f"Daytime heat stored: {day_storage/1e6:.3f} MJ/m2")
print(f"Night share of emitted energy: {100*night_share:.3f} percent")
for wanted in (0.05, 0.10, 0.20):
    swing = np.interp(wanted, main.depth, np.ptp(result.history, axis=0))
    print(f"Full temperature swing at {wanted:.2f} m: {swing:.3f} K")
print(f"Wave ratio, {main.depth[i1]:.4f} to {main.depth[i2]:.4f} m: "
      f"{wave_ratio:.5f}; theory: {wave_theory:.5f} (no unit)")
print(f"Mean absorbed: {main_sun.mean():.6f} W/m2; "
      f"mean emitted: {emitted.mean():.6f} W/m2")
print(f"Periodic energy imbalance: {result.closure:.1e} W/m2")
print(f"First-cycle flux energy: {flux_energy/1e6:.6f} MJ/m2; "
      f"stored: {stored_energy/1e6:.6f} MJ/m2")
print(f"Cycle Newton updates: {len(result.iterates)-1}; "
      f"most surface updates per step: {result.surface_iterations}")
print(f"Cycle error factor: {cycle_factor:.4f}; "
      f"estimate: {cycle_estimate:.4f} (no unit)")
print(f"Largest Jacobian row sum: {largest_row_sum:.5f} (no unit)")
for number in (1, 10, 50):
    print(f"Plain-march imbalance, cycle {number}: "
          f"{march_imbalance[number-1]:.3e} W/m2")
print(f"RMS difference from reference, 1440 steps: {error_fine:.4f} K; 720: {error_half:.4f} K")
print(f"At 24 shared times, RMS difference with 24 steps: {error_coarse:.3f} K; "
      f"1440: {error_fine_24:.4f} K")
print(f"24-step energy imbalance: {coarse.closure:.1e} W/m2")
print("Grid-halving shift: " + triple(grid_change, "+"))
print(f"Base for shifts, {quick_steps} steps: " + triple(base_marks))
for name, values in effects.items():
    print(f"Shift, {name}: " + triple(values, "+"))
print(f"Largest last-cycle drift in property tests: {largest_drift:.5f} K")
print("all tests passed")
```

Running it gives:

```
Lunar day: 29.5 d; solar flux: 1360 W/m2
Albedo: 0.10 (no unit); emissivity: 0.95 (no unit)
Conductivity: 0.0020 W/m/K; heat flow: 0.020 W/m2
Density: 1500 kg/m3; specific heat: 600 J/kg/K
Skin depth: 0.04246 m; model depth: 0.3397 m
Thermal inertia: 42.43 J/m2/K/s^0.5
Nodes: 63; steps: 1440; step: 1770.0 s
First spacing: 0.867 mm
Trace q0: 1433.7347 K; response g: 0.967113 K m2/W
Trace absorbed flux: 1223.9883 W/m2
Trace iterates: 407.29970, 380.29113, 377.38751, 377.35643, 377.35643, 377.35643 K
Surface temperatures: noon 387.63 K, midnight 98.89 K, sunrise 90.23 K
Heat-memory reference: noon 387.63 K, midnight 98.88 K, sunrise 90.22 K
Fourier minus heat-memory: noon +0.00 K, midnight -0.00 K, sunrise +0.43 K
Heat-memory harmonic error: 6.6e-05 (no unit)
Maximum: 387.63 K, 0.49 h after noon
Minimum: 90.23 K, 22.125 d after noon
Noon equilibrium without conduction: 388.25 K
Mean surface: 217.70 K; effective: 291.63 K
Mean at model bottom: 221.10 K
Noon emitted: 1216.159 W/m2; into ground: 7.841 W/m2
Midnight emitted: 5.152 W/m2; into ground: -5.152 W/m2
Sunrise emitted: 3.571 W/m2; into ground: -3.571 W/m2
Daytime heat stored: 9.873 MJ/m2
Night share of emitted energy: 0.827 percent
Full temperature swing at 0.05 m: 107.393 K
Full temperature swing at 0.10 m: 32.909 K
Full temperature swing at 0.20 m: 2.945 K
Wave ratio, 0.0414 to 0.1239 m: 0.14234; theory: 0.14301 (no unit)
Mean absorbed: 389.610683 W/m2; mean emitted: 389.630683 W/m2
Periodic energy imbalance: -1.6e-12 W/m2
First-cycle flux energy: 0.782706 MJ/m2; stored: 0.782706 MJ/m2
Cycle Newton updates: 3; most surface updates per step: 6
Cycle error factor: 0.8885; estimate: 0.8859 (no unit)
Largest Jacobian row sum: 0.99704 (no unit)
Plain-march imbalance, cycle 1: 3.102e-01 W/m2
Plain-march imbalance, cycle 10: -1.134e-01 W/m2
Plain-march imbalance, cycle 50: -1.004e-03 W/m2
RMS difference from reference, 1440 steps: 0.0514 K; 720: 0.1190 K
At 24 shared times, RMS difference with 24 steps: 2.473 K; 1440: 0.0396 K
24-step energy imbalance: -4.0e-12 W/m2
Grid-halving shift: noon +0.00 K, midnight -0.00 K, sunrise -0.00 K
Base for shifts, 240 steps: noon 387.62 K, midnight 98.94 K, sunrise 90.26 K
Shift, radiative conductivity: noon -0.09 K, midnight -0.75 K, sunrise -0.38 K
Shift, T-dependent heat capacity: noon -0.01 K, midnight -1.97 K, sunrise -2.36 K
Shift, layering: noon +0.13 K, midnight -5.52 K, sunrise -3.10 K
Shift, these three together: noon +0.03 K, midnight -6.91 K, sunrise -4.47 K
Shift, earthshine, 0.1 W/m2 absorbed: noon +0.01 K, midnight +0.41 K, sunrise +0.54 K
Shift, sunlight up 3.4 percent: noon +3.27 K, midnight +0.25 K, sunrise +0.22 K
Shift, grazing albedo up by 0.2: noon -0.01 K, midnight -0.36 K, sunrise -0.29 K
Shift, doubled conductivity: noon -0.24 K, midnight +8.23 K, sunrise +7.65 K
Shift, no internal heat flow: noon -0.00 K, midnight -0.08 K, sunrise -0.11 K
Largest last-cycle drift in property tests: 0.00389 K
all tests passed
```
